\section*{Model, conventions and the two claims}

I want the coherent motion of an electron in the lowest miniband of an InGaAs/InAlAs superlattice under a constant field. I work with a model of such a structure: identical wells numbered by the integer $n$, period $d$, one orbital $|n\rangle$ per well, and coupling between nearest neighbours. The orbitals are orthonormal, and I take the position operator to be $z=d\,N$ with $N|n\rangle=n|n\rangle$. The in-plane motion separates, so its energy adds a constant and its wave function drops out of every average below.

I write $e>0$ for the elementary charge and choose the $z$ axis along the force on the electron. With $F>0$ the magnitude of the field, the force is $+eF$ and the potential energy is $-eFz$. The field itself then points along $-z$, because the electron is negative.

I measure energy from the centre of the miniband, whose full width is $\Delta$. With the shift operator $K|n\rangle=|n+1\rangle$ the Hamiltonian is
\begin{equation}
H=-\frac{\Delta}{4}\left(K+K^\dagger\right)-eFd\,N .
\label{eq:H}
\end{equation}
At $F=0$ the Bloch state $\sum_n e^{iqnd}|n\rangle$ has the energy
\begin{equation}
E(q)=-\frac{\Delta}{2}\cos qd ,
\label{eq:E}
\end{equation}
which runs from $-\Delta/2$ to $+\Delta/2$, as a full width $\Delta$ requires.

I define
\begin{equation}
\omega_B=\frac{eFd}{\hbar},\qquad A=\frac{\Delta}{2eF},\qquad \xi=\frac{A}{d}=\frac{\Delta}{2eFd}.
\label{eq:defs}
\end{equation}
There are two claims. A packet narrow in $q$ and centred at $q_0$ at $t=0$ moves as
\begin{equation}
\langle z\rangle_t-\langle z\rangle_0=A\left[\cos q_0d-\cos(q_0d+\omega_Bt)\right],
\label{eq:claim1}
\end{equation}
an oscillation of amplitude $A$ and peak-to-peak excursion $\Delta/eF$. An electron that starts in the single well $n=0$ has
\begin{equation}
\langle z\rangle_t=0,\qquad
\langle z^2\rangle_t=\frac12\left(\frac{\Delta}{eF}\right)^2\sin^2\frac{\omega_Bt}{2}.
\label{eq:claim2}
\end{equation}

\section*{Route A: following the wave function in quasimomentum}

I expand the state as $\sum_n c_n(t)|n\rangle$ and form
\begin{equation}
\psi(q,t)=\sum_n c_n(t)\,e^{-iqnd},\qquad
\frac{d}{2\pi}\int_{-\pi/d}^{\pi/d}|\psi|^2\,dq=1 .
\label{eq:psi}
\end{equation}
The Schr\"odinger equation for the amplitudes is
\begin{equation}
i\hbar\,\dot c_n=-\frac{\Delta}{4}\left(c_{n-1}+c_{n+1}\right)-eFd\,n\,c_n .
\label{eq:cn}
\end{equation}
I multiply by $e^{-iqnd}$ and sum over $n$. The neighbour terms give $e^{-iqd}\psi$ and $e^{iqd}\psi$, which add up to $E(q)\psi$. A factor $nd$ in the sum is the same as $i\,\partial/\partial q$ acting on $\psi$, so in this representation $z=i\,\partial/\partial q$. The result is
\begin{equation}
\frac{\partial\psi}{\partial t}+\frac{eF}{\hbar}\frac{\partial\psi}{\partial q}=-\frac{i}{\hbar}E(q)\,\psi .
\label{eq:transport}
\end{equation}

This is a first-order transport equation. Its characteristics obey
\begin{equation}
\hbar\,\frac{dq}{dt}=eF ,
\label{eq:accel}
\end{equation}
and along each of them $\psi$ changes by a phase alone. Let $p=q-eFt/\hbar$ be the quasimomentum at $t=0$ of the characteristic that arrives at $q$ at time $t$. Then
\begin{equation}
\psi(q,t)=\psi_0(p)\,\exp\left[-\frac{i}{\hbar}\int_0^tE\!\left(p+\frac{eFt'}{\hbar}\right)dt'\right].
\label{eq:sol}
\end{equation}
The distribution $|\psi|^2$ slides through the Brillouin zone without changing shape. It crosses the zone width $2\pi/d$ in the time $2\pi\hbar/(eFd)=2\pi/\omega_B$, which is the Bloch period.

Now I apply $z=i\,\partial/\partial q$. At fixed $t$ a derivative with respect to $q$ is a derivative with respect to $p$, so
\begin{equation}
z\,\psi=\left[i\psi_0'(p)+\zeta(p,t)\,\psi_0(p)\right]e^{i\varphi},
\label{eq:zpsi}
\end{equation}
where $\varphi$ is the real phase in \eqref{eq:sol} and
\begin{equation}
\zeta(p,t)=\frac1\hbar\int_0^tE'\!\left(p+\frac{eFt'}{\hbar}\right)dt'
=\frac{E(p+eFt/\hbar)-E(p)}{eF}.
\label{eq:zeta}
\end{equation}
The integrand is the group velocity, so $\zeta$ is the displacement of an electron that starts at quasimomentum $p$. The second form is an energy balance: the work $eF\zeta$ equals the gain in miniband energy. With \eqref{eq:E},
\begin{equation}
\zeta=A\left[\cos pd-\cos(pd+\omega_Bt)\right]
=\frac{\Delta}{eF}\,\sin\frac{\omega_Bt}{2}\,\sin\!\left(pd+\frac{\omega_Bt}{2}\right).
\label{eq:zeta2}
\end{equation}

\textbf{The packet.} From \eqref{eq:zpsi} the mean position is
\begin{equation}
\langle z\rangle_t=\langle z\rangle_0+\frac{d}{2\pi}\int|\psi_0(p)|^2\,\zeta(p,t)\,dp .
\label{eq:meanA}
\end{equation}
I define a real $R\ge0$ and an angle $\theta$ through
\begin{equation}
R\,e^{i\theta}=\frac{d}{2\pi}\int|\psi_0(p)|^2e^{ipd}\,dp .
\label{eq:R}
\end{equation}
Then \eqref{eq:meanA} becomes
\begin{equation}
\langle z\rangle_t-\langle z\rangle_0=A\,R\left[\cos\theta-\cos(\theta+\omega_Bt)\right].
\label{eq:packetR}
\end{equation}
Since $1-\cos x\le x^2/2$, a distribution with mean square deviation $\delta q^2$ from $q_0$ satisfies
\begin{equation}
1\ge R\cos(\theta-q_0d)\ge1-\tfrac12\,(d\,\delta q)^2 .
\label{eq:bound}
\end{equation}
When $d\,\delta q\to0$ this forces $R\to1$ and $\theta\to q_0d$, and \eqref{eq:packetR} turns into \eqref{eq:claim1}.

\textbf{The single well.} Here $c_n(0)=\delta_{n0}$, so $\psi_0=1$ and $\psi_0'=0$. All quasimomenta have equal weight and $R=0$, so the mean position stays at zero. The second moment is the squared norm of $z\psi$, which by \eqref{eq:zpsi} is the zone average of $\zeta^2$:
\begin{equation}
\langle z^2\rangle_t=\frac{d}{2\pi}\int_{-\pi/d}^{\pi/d}\zeta^2\,dp
=\left(\frac{\Delta}{eF}\right)^2\sin^2\frac{\omega_Bt}{2}\cdot\frac12 .
\label{eq:breathA}
\end{equation}
This is \eqref{eq:claim2}. Each quasimomentum still performs its own oscillation of amplitude $A$, but the phases $pd$ are spread evenly over a full circle. The mean cancels and the spread remains.

\section*{Route B: stationary states of the tilted chain}

I now start again from \eqref{eq:H} and use neither the variable $q$ nor the acceleration law. I look for stationary states with energies $-m\,eFd$, where $m$ is an integer. Their amplitudes $a_n$ must satisfy
\begin{equation}
\frac{\Delta}{4}\left(a_{n-1}+a_{n+1}\right)=(m-n)\,eFd\,a_n .
\label{eq:rec}
\end{equation}
The Bessel functions obey $J_{k-1}(x)+J_{k+1}(x)=(2k/x)J_k(x)$. Setting $k=m-n$ and matching the factors gives $x=\Delta/(2eFd)=\xi$, so
\begin{equation}
|\phi_m\rangle=\sum_nJ_{m-n}(\xi)\,|n\rangle,\qquad H|\phi_m\rangle=-m\,eFd\,|\phi_m\rangle .
\label{eq:ladder}
\end{equation}

I need these states to be a complete orthonormal set. The generating function says that $e^{ix\sin\alpha}$ has the Fourier coefficients $J_k(x)$. Multiplying it by $e^{-ir\alpha}$, with $r$ an integer, shifts the coefficients to $J_{k+r}(x)$. Parseval's theorem for these two functions gives
\begin{equation}
\sum_kJ_k(x)J_{k+r}(x)=\delta_{r0}.
\label{eq:ortho}
\end{equation}
Summed over $n$ this is orthonormality of the $|\phi_m\rangle$, and summed over $m$ it is completeness. The spectrum is therefore a ladder with spacing $eFd=\hbar\omega_B$.

Next I find how the position acts on the ladder. Shifting a stationary state by one well gives the next one, $K|\phi_m\rangle=|\phi_{m+1}\rangle$ and $K^\dagger|\phi_m\rangle=|\phi_{m-1}\rangle$. Solving \eqref{eq:H} for $N$ yields
\begin{equation}
N|\phi_m\rangle=m|\phi_m\rangle-\frac{\xi}{2}\left(|\phi_{m+1}\rangle+|\phi_{m-1}\rangle\right).
\label{eq:Nphi}
\end{equation}
The position connects a rung with itself and with its two neighbours. A mean position can therefore contain a constant and the one frequency $\omega_B$, with no overtones.

\textbf{The packet.} I write the state as
\begin{equation}
|\psi(t)\rangle=\sum_mb_m\,e^{im\omega_Bt}|\phi_m\rangle .
\label{eq:psiB}
\end{equation}
With \eqref{eq:Nphi} the mean well index is
\begin{equation}
\langle N\rangle_t=\sum_mm|b_m|^2-\frac{\xi}{2}\left(s\,e^{-i\omega_Bt}+s^*e^{i\omega_Bt}\right),\qquad s=\sum_mb_{m+1}^*b_m .
\label{eq:NB}
\end{equation}
Because $K$ shifts the rungs exactly as it shifts the wells, $s$ is the initial mean of $K$, and in terms of wells
\begin{equation}
s=\langle K\rangle_0=\sum_nc_{n+1}^*(0)\,c_n(0).
\label{eq:s}
\end{equation}
For a packet $c_n(0)=g_ne^{iq_0nd}$ with a real, positive, normalised envelope $g_n$ this is
\begin{equation}
s=e^{-iq_0d}R,\qquad R=\sum_ng_ng_{n+1}.
\label{eq:Rg}
\end{equation}
Inserting it in \eqref{eq:NB}, subtracting the value at $t=0$ and multiplying by $d$ gives
\begin{equation}
\langle z\rangle_t-\langle z\rangle_0=\xi d\,R\left[\cos q_0d-\cos(q_0d+\omega_Bt)\right].
\label{eq:packetB}
\end{equation}
From the normalisation, $1-R=\frac12\sum_n(g_{n+1}-g_n)^2$. An envelope that varies slowly from well to well, which is a packet narrow in $q$, makes this sum tend to zero. Then $R\to1$, and since $\xi d=A$ I recover \eqref{eq:claim1}.

\textbf{The single well.} With $c_n(0)=\delta_{n0}$ the coefficients are $b_m=J_m(\xi)$. Now $s=0$ by \eqref{eq:s}, so $\langle N\rangle_t$ keeps its initial value, zero. For the second moment I need the component of $N|\psi(t)\rangle$ on rung $m$. From \eqref{eq:Nphi} it is
\begin{equation}
e^{im\omega_Bt}\left[mJ_m-\frac{\xi}{2}\left(J_{m-1}e^{-i\omega_Bt}+J_{m+1}e^{i\omega_Bt}\right)\right],
\label{eq:comp1}
\end{equation}
all Bessel functions being taken at $\xi$. The recurrence replaces $mJ_m$ by $(\xi/2)(J_{m-1}+J_{m+1})$, so the bracket equals
\begin{equation}
\frac{\xi}{2}\left[J_{m-1}\left(1-e^{-i\omega_Bt}\right)+J_{m+1}\left(1-e^{i\omega_Bt}\right)\right].
\label{eq:comp2}
\end{equation}
I square the modulus and sum over $m$. By \eqref{eq:ortho} the cross terms vanish, because their indices differ by two, and each squared Bessel function sums to one. With $|1-e^{i\omega_Bt}|^2=4\sin^2(\omega_Bt/2)$,
\begin{equation}
\langle N^2\rangle_t=\frac{\xi^2}{2}\left|1-e^{i\omega_Bt}\right|^2=2\xi^2\sin^2\frac{\omega_Bt}{2}.
\label{eq:breathB}
\end{equation}
Multiplying by $d^2$ and using $\xi d=\Delta/(2eF)$ gives \eqref{eq:claim2} again.

As a check on the prefactor I let $F\to0$ at fixed $t$. Equation \eqref{eq:claim2} becomes $\langle z^2\rangle_t=\Delta^2d^2t^2/(8\hbar^2)$. This is $t^2$ times the zone average of the squared group velocity $(\Delta d/2\hbar)^2\sin^2qd$, as free spreading in the miniband demands.

\section*{What each route assumes}

Both routes share these premises:
\begin{itemize}
\item one miniband, with no coupling to higher ones;
\item an unbounded chain of identical wells in a uniform, constant field;
\item a position operator diagonal in the well orbitals;
\item coherent evolution, with no scattering during the time considered.
\end{itemize}

Route A also needs an initial $\psi_0(q)$ that can be differentiated. It uses the cosine band first in \eqref{eq:zeta2}. Up to \eqref{eq:zeta} any smooth periodic $E(q)$ from a translation-invariant coupling would do, and $\zeta$ would still repeat after $2\pi/\omega_B$. The sinusoidal form of \eqref{eq:claim1} and the factor in \eqref{eq:claim2} do rest on the cosine.

Route B uses nearest-neighbour coupling from the start, since the three-term recurrence \eqref{eq:rec} is what makes the stationary states Bessel functions. It needs $F\neq0$, because $\xi$ must be finite, and an initial state for which the sums over rungs converge. It does not use the acceleration law \eqref{eq:accel}.

\section*{Numbers for a wide miniband at room temperature}

For the model superlattice I assume a period of 5 nm, a miniband width of 130 meV and a field of 30 kV/cm. The temperature is 300 K, where $k_BT$ is 25.9 meV, so the miniband is wider than $k_BT$. The formulas give:

\begin{center}
\begin{tabular}{ll}
Ladder spacing $eFd$ & 15.0 meV\\
Bloch frequency $\omega_B/2\pi$ & 3.63 THz\\
Bloch period & 276 fs\\
Packet amplitude $A$ & 21.7 nm\\
Amplitude in wells, $\xi$ & 4.33\\
Largest rms width from a single well, $A\sqrt{2}$ & 30.6 nm
\end{tabular}
\end{center}

For a packet with the assumed envelope $g_n\propto\exp(-n^2/4\sigma^2)$ and $\sigma=$ 4, equation \eqref{eq:Rg} gives $R=$ 0.9922, so the packet oscillates with nearly the full amplitude $A$.

Temperature enters through the initial distribution. Suppose the electrons are nondegenerate and in equilibrium before the field is switched on suddenly at $t=0$. Their weights are then proportional to $e^{-E(p)/k_BT}$, and averaging \eqref{eq:zeta2} with them gives
\begin{equation}
\overline{\zeta}=A\,\frac{I_1(\beta)}{I_0(\beta)}\left(1-\cos\omega_Bt\right),\qquad \beta=\frac{\Delta}{2k_BT},
\label{eq:thermal}
\end{equation}
with $I_0$ and $I_1$ the modified Bessel functions. The ratio is the thermal mean of $\cos pd$. Here it equals 0.767, which reduces the amplitude of the mean displacement to 16.6 nm and leaves the frequency unchanged.